# Piezoelectric stiffening of a [110] shear wave in GaAs

## Problem

A plane shear wave travels along $[110]$ in a large, insulating GaAs crystal, with its displacement along $[001]$. The wave strains the crystal, the strain polarises it, and the resulting electric field acts back on the stress. By what percentage does this feedback raise the stiffness $c_{44}$ that sets the wave speed? How does the answer depend on the direction of travel in the $xy$ plane, and how insulating must the crystal be?

Take these rough room-temperature values: $|e_{14}|=0.16$ C/m², relative permittivity 12.9, $c_{44}=59$ GPa and density $\rho=5.32$ g/cm³. The frequency is 1 GHz.

Two of these constants need a definition. The stiffness $c_{44}$ is the one at constant electric field: it is what a first-principles calculation gives when a uniform strain is applied at zero macroscopic field and the ions within the cell are allowed to relax. The permittivity $\varepsilon$ is taken at constant strain. It includes the response of the electrons and of the ions within the cell, because 1 GHz is far below the optical lattice frequencies. Its value is $\varepsilon=1.142\times10^{-10}$ F/m.

## First estimate by scaling

A shear strain $G$ produces a polarisation of order $e_{14}G$. If bound charge can build up, the field is of order $e_{14}G/\varepsilon$. This field produces a stress of order $e_{14}$ times itself, or $e_{14}^2G/\varepsilon$. The extra stiffness is therefore of order

$$\frac{e_{14}^2}{\varepsilon}=\frac{(0.16)^2}{1.142\times10^{-10}}\ \text{Pa}=0.224\ \text{GPa},$$

which is about 0.4 percent of 59 GPa. Scaling cannot supply the numerical factor in front. That factor depends on how the polarisation points relative to the direction of travel, and it could be zero. Nor does scaling show the sign of the effect.

## Exact solution of the linear model

**The piezoelectric constants.** Let $x,y,z$ be the cube axes. The polarisation due to strain is $P_i=\sum_{kl}e_{ikl}S_{kl}$, with $e_{ikl}=e_{ilk}$ because the strain tensor is symmetric. Zincblende has twofold rotation axes along $x$, $y$ and $z$. The rotation about $z$ reverses $x$ and $y$, so a component survives only if $x$ and $y$ together occur an even number of times among its indices. The rotation about $x$ demands the same of $y$ and $z$. The numbers of $x$, $y$ and $z$ indices thus have equal parity. They add up to three, so each must be one. The threefold axis along $[111]$ permutes $x,y,z$ cyclically and makes the surviving components equal. One constant remains, $e_{14}=e_{xyz}$.

Use the engineering shear strains $S_4=2S_{yz}$, $S_5=2S_{xz}$, $S_6=2S_{xy}$. The same rotations forbid elastic coupling between different shears, or between shears and normal strains. For shear strains the electric enthalpy density is therefore

$$H=\tfrac12c_{44}(S_4^2+S_5^2+S_6^2)-e_{14}(E_xS_4+E_yS_5+E_zS_6)-\tfrac12\varepsilon E^2 .$$

Stress and electric displacement follow from $T_I=\partial H/\partial S_I$ and $D_i=-\partial H/\partial E_i$:

$$T_4=c_{44}S_4-e_{14}E_x,\qquad T_5=c_{44}S_5-e_{14}E_y,$$

$$D_x=\varepsilon E_x+e_{14}S_4,\qquad D_y=\varepsilon E_y+e_{14}S_5 .$$

Because both come from one function, the same $e_{14}$ appears in each pair, with opposite signs.

**The strain of the wave.** Let $\mathbf n=(\cos\theta,\sin\theta,0)$ be the direction of travel, $s=\mathbf n\cdot\mathbf r$, and $u_z=u(s,t)$ the displacement. With $G=\partial u/\partial s$, the chain rule gives

$$S_4=\frac{\partial u_z}{\partial y}=n_yG,\qquad S_5=\frac{\partial u_z}{\partial x}=n_xG,\qquad S_6=0 .$$

The polarisation due to strain is therefore $\mathbf P=e_{14}G\,(n_y,n_x,0)$.

**The field for $[110]$.** Here $n_x=n_y=1/\sqrt2$, so $(n_y,n_x,0)=\mathbf n$ and $\mathbf P=e_{14}G\,\mathbf n$. The polarisation is purely longitudinal. Without free charge, $\nabla\cdot\mathbf D=0$ becomes $\partial D_n/\partial s=0$, so the oscillating part of $D_n$ vanishes:

$$\varepsilon E_n+e_{14}G=0\quad\Rightarrow\quad \mathbf E=-\frac{e_{14}G}{\varepsilon}\,\mathbf n .$$

This solves the full Maxwell equations, not just electrostatics. The field points along $\mathbf n$ and varies only along $\mathbf n$, so its curl is zero and no magnetic field is induced. The whole oscillating $\mathbf D$ is zero, so there is no displacement current either.

**The equation of motion.** The force density along $z$ is $\partial T_5/\partial x+\partial T_4/\partial y$, since nothing varies along $z$. With $\partial/\partial x=n_x\,\partial/\partial s$ and $\partial/\partial y=n_y\,\partial/\partial s$,

$$\rho\frac{\partial^2u}{\partial t^2}=\frac{\partial}{\partial s}\left(n_xT_5+n_yT_4\right).$$

Insert the stresses and use $n_x^2+n_y^2=1$:

$$n_xT_5+n_yT_4=c_{44}G-e_{14}(n_xE_y+n_yE_x).$$

For $[110]$, $E_x=E_y=E_n/\sqrt2$, so the last bracket equals $E_n=-e_{14}G/\varepsilon$. The two minus signs combine to a plus:

$$n_xT_5+n_yT_4=\left(c_{44}+\frac{e_{14}^2}{\varepsilon}\right)G .$$

Since $G=\partial u/\partial s$, this is a wave equation with speed $V$ given by

$$\rho V^2=c_{\rm eff}=c_{44}+\frac{e_{14}^2}{\varepsilon}.$$

The constant enters squared, so its sign does not matter. The stiffening is also visible in the energy density $H+\mathbf E\cdot\mathbf D$. With $\mathbf D=0$ this is $H$ itself:

$$H=\tfrac12c_{44}G^2-e_{14}GE_n-\tfrac12\varepsilon E_n^2=\tfrac12c_{44}G^2+\tfrac12\varepsilon E_n^2,$$

where $e_{14}G=-\varepsilon E_n$ was used. The second term equals $\tfrac12(e_{14}^2/\varepsilon)G^2$. The crystal is stiffer because straining it must also build up an electric field.

**Numbers.** The relative rise is

$$\frac{e_{14}^2}{\varepsilon c_{44}}=\frac{0.2241}{59}=0.380\ \text{percent},$$

and $c_{\rm eff}=59.224$ GPa. A numerical solution of the coupled elastic and Maxwell equations for plane waves, with $c_{11}=119$ GPa and $c_{12}=54$ GPa added, gives the same value without assuming electrostatics. The speed goes as the square root of the stiffness, so it rises by half the fraction, 0.190 percent, from 3330.2 to 3336.5 m/s. At a fixed wavelength of 3.337 µm, the feedback accounts for 1.89 MHz of the 1 GHz. A strain of $10^{-6}$ comes with a field of 0.014 kV/cm.

## Other directions in the plane

For general $\theta$ the polarisation has a longitudinal part $e_{14}G\,2n_xn_y=e_{14}G\sin2\theta$ and a transverse part $e_{14}G\cos2\theta$. In the electrostatic approximation the field is longitudinal, $E_n=-e_{14}G\sin2\theta/\varepsilon$. The bracket in the stress becomes $n_xE_y+n_yE_x=2n_xn_yE_n=E_n\sin2\theta$, so

$$c_{\rm eff}(\theta)=c_{44}+\frac{e_{14}^2}{\varepsilon}\sin^22\theta .$$

The extra stiffness is 0.056, 0.168 and 0.224 GPa at 15°, 30° and 45° from $[100]$. Along $[100]$ it vanishes in this approximation: the crystal is polarised, but across the direction of travel, so no bound charge builds up.

The transverse polarisation is in fact accompanied by a weak transverse field. This field travels with the sound wave and is not radiated away, because sound is far slower than light. Its size relative to $P/\varepsilon$ is about $V^2/c_m^2$, where $c_m$ is the speed of light in the crystal. This is $12.9\times(3336.5/3.0\times10^8)^2\approx1.6\times10^{-9}$, which is negligible.

## How insulating the crystal must be

Mobile electrons can cancel the bound charge. Let all wave quantities vary as $e^{i(ks-\omega t)}$, and let $\rho_f$ be the deviation of the free charge density from equilibrium. With conductivity $\sigma$ and diffusion constant $\mathcal D$, the current is $J=\sigma E_n-\mathcal D\,\partial\rho_f/\partial s$. Charge conservation, $\partial\rho_f/\partial t+\partial J/\partial s=0$, gives

$$(\mathcal Dk^2-i\omega)\rho_f=-ik\sigma E_n .$$

Gauss's law is $ikD_n=\rho_f$, hence $D_n=-\sigma E_n/(\mathcal Dk^2-i\omega)$. Setting this equal to $\varepsilon E_n+e_{14}G$ for $[110]$ and solving for the field,

$$E_n=-\frac{e_{14}G}{\varepsilon}F,\qquad F=\frac{1}{1+\dfrac{\sigma/\varepsilon}{\mathcal Dk^2-i\omega}} .$$

The extra stiffness is multiplied by $F$. Its real part changes the stiffness and its imaginary part describes damping.

For non-degenerate electrons of density $N$, charge magnitude $q$ and mobility $\mu$, $\sigma=qN\mu$ and $\mathcal D=\mu k_{\rm B}\Theta/q$ at temperature $\Theta$. When $\omega\ll\mathcal Dk^2$, the mobility cancels:

$$F\approx\frac{k^2\lambda^2}{1+k^2\lambda^2},\qquad \lambda^2=\frac{\varepsilon k_{\rm B}\Theta}{q^2N}.$$

In this regime stiffening survives if the screening length $\lambda$ is much longer than $1/k$. Since $k=\omega/V$, the ratio $\omega/\mathcal Dk^2$ equals $V^2/(\mathcal D\omega)$. With the mobility used below it is 0.10 at 1 GHz and reaches one near 0.1 GHz. Well below that frequency diffusion drops out of $F$, and the condition becomes $\sigma/\varepsilon\ll\omega$. At 300 K, with a rough mobility of 7000 cm²/Vs and the wavelength held fixed, the part left is:

- 1.000 at $10^7$ cm⁻³, typical in order of magnitude of semi-insulating material;
- 0.501 at $6.5\times10^{13}$ cm⁻³, where $k\lambda=1$;
- 0.006 at $10^{16}$ cm⁻³, where the rise in $c_{44}$ has shrunk to about 0.002 percent.

At the highest density the electron gas is still non-degenerate, with $N$ at 0.023 of the effective density of band states. The wave number times the mean free path is 0.13 for an electron mass $m$ of 0.067 free masses and a velocity $\sqrt{k_{\rm B}\Theta/m}$ (about 0.2 with the mean thermal speed), small enough for drift and diffusion to be a reasonable description.

## Comparison of the two answers

The scaling estimate and the solution agree for $[110]$ because the missing factor is one: the whole polarisation is longitudinal. The same estimate would fail for $[100]$, where the factor is practically zero, and for doped material, where the field is screened. The solution also settles the sign: in the insulating case the longitudinal field opposes the longitudinal polarisation that creates it, so the stiffness rises.

## The result beside a real crystal

The material values are rough but typical of GaAs. The rise is most sensitive to $e_{14}$, which enters squared. An error of 10 percent in it moves the rise to between 0.31 and 0.46 percent. Using the permittivity at constant stress, $\varepsilon+e_{14}^2/c_{44}$, would change the rise only to 0.378 percent. Lattice dispersion, estimated from a chain of atomic planes, is of order $10^{-6}$ percent.

Two other effects can be as large as the stiffening itself. With a rough slope of −0.012 percent per kelvin, warming by 32 K lowers $c_{44}$ by as much as the feedback raises it. A built-in strain of 0.001, with a third-order elastic constant of rough size 270 GPa, contributes a term of about $270\times0.001=0.27$ GPa, or 0.46 percent of $c_{44}$. This sets only the scale: the accompanying stress, the change of shape and other third-order constants also enter $\rho V^2$ and can cancel much of this term, so the sign and size of the total depend on the direction of the strain. The stiffening can therefore be isolated by comparing $[110]$ with $[100]$ in the same insulating crystal, at equal temperature, with negligible built-in strain and with both directions of travel accurately in the $xy$ plane. Alignment matters because the crystal is elastically anisotropic: with the elastic constants used here, a tilt of 2° towards $z$ lowers the purely elastic stiffness by about 0.11 GPa for $[110]$ and 0.19 GPa for $[100]$, comparable with the effect sought. The error grows as the square of the tilt. Electrodes within about a wavelength of the wave alter the field and lie outside this bulk result. The computed values are collected in the numerical output.

## Computed results

```
INPUT |e14| = 0.16 C/m2
INPUT relative permittivity = 12.9
INPUT c11, c12, c44 = 119, 54, 59 GPa
INPUT density = 5.32 g/cm3
INPUT frequency = 1.0 GHz
INPUT temperature = 300 K
permittivity eps = 1.1422e-10 F/m
polarisation at strain G = 1e-6: 1.60e-05 uC/cm2
field size at strain G = 1e-6: 0.0140 kV/cm
extra stiffness e14^2/eps = 0.2241 GPa
relative rise from formula = 0.380 percent
stiffened c44, Maxwell modes = 59.2241 GPa
relative rise, Maxwell modes = 0.380 percent
extra stiffness, Poisson grid = 0.2237 GPa
extra at 0 deg from [100] = 0.0000 GPa
extra at 15 deg from [100] = 0.0560 GPa
extra at 30 deg from [100] = 0.1681 GPa
extra at 45 deg from [100] = 0.2241 GPa
speed without stiffening = 3330.2 m/s
speed with stiffening = 3336.5 m/s
relative rise of speed = 0.190 percent
wavelength = 3.337 um
frequency shift, fixed wavelength = 1.89 MHz
INPUT electron mobility = 7000 cm2/Vs
INPUT electron mass = 0.067 free masses
electrons 1.00e+07 cm^-3: part left = 1.00000
electrons 6.54e+13 cm^-3: part left = 0.50119
electrons 1.00e+16 cm^-3: part left = 0.00649
density / band density, doped = 0.023
wave number x mean free path = 0.131
INPUT c44 slope = -0.012 percent/K
warming that cancels the rise = 32 K
INPUT third-order constant, size = 270 GPa
INPUT built-in strain = 0.001
c44 change by strain, size = 0.46 percent
INPUT lattice constant = 0.565 nm
lattice dispersion, size = 1.2e-06 percent
rise with free permittivity = 0.378 percent
rise if |e14| is 10 percent lower = 0.308 percent
rise if |e14| is 10 percent higher = 0.460 percent
```
